# Reducing a 9j symbol with one zero to a 6j symbol: a numerical check

```python
"""
Result under test: a 9j symbol with one zero argument is a single 6j symbol,

    9j = s * {a b e; d c f} / sqrt((2e+1)(2f+1)).

f, f : the two other entries in the row of the zero
e, e : the two other entries in the column of the zero
(a b / c d) : the 2x2 block left after deleting that row and that column
s = (-1)^(b+c+e+f) if row number + column number of the zero is even,
s = (-1)^(a+d+e+f) if it is odd.

The 9j side is summed from its definition by six 3j symbols; the 6j side
uses the closed Racah sum. All angular momenta are stored as integers 2j.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from sympy import Rational, sqrt as exact_sqrt
from sympy.physics.wigner import wigner_3j, wigner_6j

TOL = 1e-11  # rounding of double-precision sums of order-one terms


def half(n):
    return Rational(int(n), 2)


def label(n):
    return str(half(n))


def triad(x, y, z):
    return (x + y + z) % 2 == 0 and abs(x - y) <= z <= x + y


@lru_cache(maxsize=None)
def three_j(n1, n2, n3):
    """All 3j symbols of one triad; each axis runs over m = -j ... j."""
    table = np.zeros((n1 + 1, n2 + 1, n3 + 1))
    if not triad(n1, n2, n3):
        return table
    for i1, i2 in product(range(n1 + 1), range(n2 + 1)):
        m1, m2 = 2 * i1 - n1, 2 * i2 - n2
        m3 = -m1 - m2
        if abs(m3) <= n3:
            table[i1, i2, (m3 + n3) // 2] = float(wigner_3j(
                half(n1), half(n2), half(n3), half(m1), half(m2), half(m3)))
    return table


@lru_cache(maxsize=None)
def six_j(a, b, e, d, c, f):
    return wigner_6j(*[half(n) for n in (a, b, e, d, c, f)])


def nine_j(array):
    """Definition: sum over all magnetic numbers of rows times columns."""
    rows = [three_j(*[int(n) for n in line]) for line in array]
    columns = [three_j(*[int(n) for n in line]) for line in array.T]
    return float(np.einsum('abc,def,ghi,adg,beh,cfi->', *rows, *columns,
                           optimize=True))


def alternating(n):
    """(-1)^(j-m) for m = -j ... j."""
    return np.array([(-1.0) ** (n - i) for i in range(n + 1)])


def array_with_zero(a, b, c, d, e, f, row, col):
    block = np.insert(np.array([[a, b], [c, d]]), col, e, axis=1)
    return np.insert(block, row, np.insert(np.array([f, f]), col, 0), axis=0)


def phase(a, b, c, d, e, f, row, col):
    twice = (b + c if (row + col) % 2 == 0 else a + d) + e + f
    assert twice % 2 == 0, "phase exponent must be an integer"
    return (-1) ** (twice // 2)


def reduced(a, b, c, d, e, f, row, col):
    return (phase(a, b, c, d, e, f, row, col) * float(six_j(a, b, e, d, c, f))
            / np.sqrt((e + 1) * (f + 1)))


# Zero in a triad: singlets found by diagonalizing the total J^2.
def spin_matrices(n):
    j = n / 2
    m = np.arange(n + 1) - j
    raising = np.zeros((n + 1, n + 1))
    for i in range(n):
        raising[i + 1, i] = np.sqrt(j * (j + 1) - m[i] * (m[i] + 1))
    return np.diag(m), raising


for n1, n2 in product(range(5), repeat=2):
    z1, p1 = spin_matrices(n1)
    z2, p2 = spin_matrices(n2)
    one1, one2 = np.eye(n1 + 1), np.eye(n2 + 1)
    jz = np.kron(z1, one2) + np.kron(one1, z2)
    jp = np.kron(p1, one2) + np.kron(one1, p2)
    values, vectors = np.linalg.eigh(jz @ jz + (jp @ jp.T + jp.T @ jp) / 2)
    singlets = int(np.sum(np.abs(values) < 1e-9))
    assert singlets == (1 if n1 == n2 else 0)
    if n1 == n2:
        expected = np.fliplr(np.diag(alternating(n1))) / np.sqrt(n1 + 1)
        assert abs(abs(vectors[:, 0] @ expected.ravel()) - 1) < 1e-10
        assert np.allclose(three_j(n1, n1, 0)[:, :, 0], expected, atol=TOL)

# Exchange and transposition symmetry of general 9j symbols without zeros.
rng = np.random.default_rng(7)
symmetry_cases, odd_nonzero = 0, 0
for trial in rng.integers(1, 5, size=(40000, 3, 3)):
    if not all(triad(*line) for line in (*trial, *trial.T)):
        continue
    value = nine_j(trial)
    sign = (-1) ** (int(trial.sum()) // 2)
    assert abs(nine_j(trial[[1, 0, 2]]) - sign * value) < TOL
    assert abs(nine_j(trial[:, [0, 2, 1]]) - sign * value) < TOL
    assert abs(nine_j(trial.T) - value) < TOL
    symmetry_cases += 1
    odd_nonzero += int(sign == -1 and abs(value) > 1e-4)
    if symmetry_cases >= 40 and odd_nonzero > 0:
        break
assert odd_nonzero > 0

# All allowed sextets up to 3/2, all nine positions of the zero.
sextets, comparisons, opposite, largest_error = 0, 0, 0, 0.0
for a, b, c, d, e, f in product(range(4), repeat=6):
    if not (triad(a, b, e) and triad(c, d, e)
            and triad(a, c, f) and triad(b, d, f)):
        continue
    sextets += 1
    racah = float(six_j(a, b, e, d, c, f))
    # 6j from its definition by four 3j symbols
    from_definition = np.einsum(
        'abe,acf,dbf,dce,a,b,c,d,e,f->',
        three_j(a, b, e)[::-1, ::-1, ::-1], three_j(a, c, f)[:, ::-1, :],
        three_j(d, b, f)[:, :, ::-1], three_j(d, c, e)[::-1, :, :],
        *[alternating(n) for n in (a, b, c, d, e, f)], optimize=True)
    assert abs(from_definition - racah) < TOL
    # sum of products of four 3j symbols left for the zero in the last corner
    collapsed = np.einsum(
        'abe,cde,acf,bdf,e,f->',
        three_j(a, b, e), three_j(c, d, e)[:, :, ::-1],
        three_j(a, c, f), three_j(b, d, f)[:, :, ::-1],
        alternating(e), alternating(f), optimize=True)
    corner = nine_j(array_with_zero(a, b, c, d, e, f, 2, 2))
    assert abs(collapsed / np.sqrt((e + 1) * (f + 1)) - corner) < TOL
    for row, col in product(range(3), repeat=2):
        direct = nine_j(array_with_zero(a, b, c, d, e, f, row, col))
        error = abs(direct - reduced(a, b, c, d, e, f, row, col))
        assert error < TOL
        largest_error = max(largest_error, error)
        comparisons += 1
    if abs(racah) > 1e-10:
        opposite += int(phase(a, b, c, d, e, f, 0, 0)
                        != phase(a, b, c, d, e, f, 0, 1))
assert opposite > 0

print("All numbers are dimensionless; angular momenta in units of hbar")
print("general 9j symbols used for symmetry test:", symmetry_cases)
print("of these nonzero with odd sum of entries:", odd_nonzero)
print("allowed sextets (a,b,c,d,e,f) up to 3/2:", sextets)
print("9j symbols compared with the formula:", comparisons)
print("sextets with nonzero 6j and opposite phases:", opposite)
print(f"largest deviation below 1e-11: {largest_error < 1e-11}")

# Worked example: six different angular momenta.
example = (2, 3, 4, 7, 5, 6)
a, b, c, d, e, f = example
exact_six = six_j(a, b, e, d, c, f)
exact_factor = 1 / exact_sqrt((e + 1) * (f + 1))
print("example: " + ", ".join(
    f"{name}={label(n)}" for name, n in zip("abcdef", example)))
print("exponent b+c+e+f =", label(b + c + e + f))
print("exponent a+d+e+f =", label(a + d + e + f))
print(f"6j {{a b e; d c f}} = {exact_six} = {float(exact_six):.8f}")
print(f"factor 1/sqrt((2e+1)(2f+1)) = {exact_factor}"
      f" = {float(exact_factor):.8f}")
print(f"product of factor and 6j = {exact_factor * exact_six}"
      f" = {float(exact_factor * exact_six):.8f}")
print("zero at (row,column) | array | phase | formula | magnetic sum")
for row, col in product(range(3), repeat=2):
    array = array_with_zero(*example, row, col)
    direct, formula = nine_j(array), reduced(*example, row, col)
    assert abs(direct) > 1e-4 and abs(direct - formula) < TOL
    text = "; ".join(" ".join(label(n) for n in line) for line in array)
    print(f"({row + 1},{col + 1}) | {text} |"
          f" {phase(*example, row, col):+d} | {formula:.8f} | {direct:.8f}")


# Application: two p electrons with J = 0, LS states against jj states.
def clebsch(n1, n2, total):
    projections = np.arange(-total, total + 1, 2)
    signs = 1 - 2 * (((n1 - n2 + projections) // 2) % 2)
    return three_j(n1, n2, total)[:, :, ::-1] * signs * np.sqrt(total + 1)


orbital, spin = 2, 1
overlaps = np.zeros((2, 2))
print("two p electrons, J=0: L=S | j | phase | 6j | overlap | weight")
for i, big_l in enumerate((0, 2)):
    ls_state = np.einsum('xyP,uvQ,PQz->xuyv', clebsch(orbital, orbital, big_l),
                         clebsch(spin, spin, big_l), clebsch(big_l, big_l, 0))
    for k, j in enumerate((1, 3)):
        pair = clebsch(orbital, spin, j)
        jj_state = np.einsum('xuP,yvQ,PQz->xuyv', pair, pair, clebsch(j, j, 0))
        overlaps[i, k] = np.sum(ls_state * jj_state)
        args = (orbital, orbital, spin, spin, big_l, j, 2, 2)
        predicted = (big_l + 1) * (j + 1) * reduced(*args)
        assert abs(overlaps[i, k] - predicted) < TOL
        six = six_j(orbital, orbital, big_l, spin, spin, j)
        print(f"{label(big_l)} | {label(j)} | {phase(*args):+d} |"
              f" {float(six):.8f} | {predicted:.8f} | {predicted**2:.8f}")
assert np.allclose(overlaps @ overlaps.T, np.eye(2), atol=TOL)
print(f"sum of weights for L=S=0: {np.sum(overlaps[0]**2):.8f}")
print(f"sum of weights for L=S=1: {np.sum(overlaps[1]**2):.8f}")
print("verified")
```

Output:

```
All numbers are dimensionless; angular momenta in units of hbar
general 9j symbols used for symmetry test: 40
of these nonzero with odd sum of entries: 15
allowed sextets (a,b,c,d,e,f) up to 3/2: 181
9j symbols compared with the formula: 1629
sextets with nonzero 6j and opposite phases: 72
largest deviation below 1e-11: True
example: a=1, b=3/2, c=2, d=7/2, e=5/2, f=3
exponent b+c+e+f = 9
exponent a+d+e+f = 10
6j {a b e; d c f} = sqrt(105)/105 = 0.09759001
factor 1/sqrt((2e+1)(2f+1)) = sqrt(42)/42 = 0.15430335
product of factor and 6j = sqrt(10)/210 = 0.01505847
zero at (row,column) | array | phase | formula | magnetic sum
(1,1) | 0 3 3; 5/2 1 3/2; 5/2 2 7/2 | -1 | -0.01505847 | -0.01505847
(1,2) | 3 0 3; 1 5/2 3/2; 2 5/2 7/2 | +1 | 0.01505847 | 0.01505847
(1,3) | 3 3 0; 1 3/2 5/2; 2 7/2 5/2 | -1 | -0.01505847 | -0.01505847
(2,1) | 5/2 1 3/2; 0 3 3; 5/2 2 7/2 | +1 | 0.01505847 | 0.01505847
(2,2) | 1 5/2 3/2; 3 0 3; 2 5/2 7/2 | -1 | -0.01505847 | -0.01505847
(2,3) | 1 3/2 5/2; 3 3 0; 2 7/2 5/2 | +1 | 0.01505847 | 0.01505847
(3,1) | 5/2 1 3/2; 5/2 2 7/2; 0 3 3 | -1 | -0.01505847 | -0.01505847
(3,2) | 1 5/2 3/2; 2 5/2 7/2; 3 0 3 | +1 | 0.01505847 | 0.01505847
(3,3) | 1 3/2 5/2; 2 7/2 5/2; 3 3 0 | -1 | -0.01505847 | -0.01505847
two p electrons, J=0: L=S | j | phase | 6j | overlap | weight
0 | 1/2 | +1 | 0.40824829 | 0.57735027 | 0.33333333
0 | 3/2 | -1 | -0.40824829 | 0.81649658 | 0.66666667
1 | 1/2 | -1 | -0.33333333 | 0.81649658 | 0.66666667
1 | 3/2 | +1 | -0.16666667 | -0.57735027 | 0.33333333
sum of weights for L=S=0: 1.00000000
sum of weights for L=S=1: 1.00000000
verified
```
